**Fringe damping by a rough amorphous/crystal interface**

The program tests the factor \(D=\exp[-(4\pi n_a\sigma/\lambda)^2/2]\), which multiplies the single-reflection fringe in the reflectivity; \(n_a\) is the amorphous index, \(\sigma\) the rms interface height and \(\lambda\) the vacuum wavelength. For 4.5, 10 nm and 633 nm the formula and a direct height quadrature both give 0.6710, while one generated rough profile gives 0.6695, within the asserted sampling tolerance of 0.015. The program asserts that the fringe swing falls by this same factor for specular detection and for collection of all light, and that the two differ in background. It also compares the damped series of repeated reflections in an absorbing film with an average of the full film reflection, and asserts the damping and apparent depth shift caused by absorption. A slice-by-slice calculation of a graded layer gives 0.7015, against 0.7014 from the approximate formula for very fine lateral structure. Uniformly distributed heights of the same rms value give 0.6461, so the 67 percent depends on the Gaussian distribution as well as on the rms height.

## Program and output

```python
"""
Result under test: Gaussian roughness of a buried amorphous/crystal interface
multiplies the single-reflection interference fringe of the reflectivity by
    D = exp(-(4 pi n sigma / wavelength)^2 / 2).
n: real index of the amorphous film; sigma: rms interface height (nm);
wavelength: vacuum wavelength (nm); k0 = 2 pi / wavelength.
Complex indices are n + i kappa, with time factor exp(-i omega t).
Normal incidence, flat outer surface. Heights are positive into the crystal.
"""
import numpy as np

wavelength = 633.0
sigma = 10.0
n_film = 4.5
n_crystal = 4.0          # rough typical value for hot silicon
kappa_film = 0.4         # rough typical value
kappa_crystal = 0.05     # rough typical value
k0 = 2 * np.pi / wavelength


def damping(index, rms):
    """Derived factor for a real index."""
    return np.exp(-(4 * np.pi * index * rms / wavelength) ** 2 / 2)


def slab_admittance(load, index, thickness):
    """Carry the ratio H/E from the bottom to the top of a uniform slab."""
    delta = k0 * index * thickness
    c, s = np.cos(delta), np.sin(delta)
    return (load * c - 1j * index * s) / (c - 1j * load / index * s)


def film_reflection(depth, film, crystal):
    """Full field reflection from vacuum, all repeated reflections included."""
    y = slab_admittance(crystal, film, depth)
    return (1 - y) / (1 + y)


def fresnel(film, crystal):
    return (1 - film) / (1 + film), (film - crystal) / (film + crystal)


def single_reflection(depth, film, crystal):
    top, buried = fresnel(film, crystal)
    return top + (1 - top**2) * buried * np.exp(2j * k0 * film * depth)


def half_swing(reflectivity):
    """Half the drop from the first interior maximum to the next minimum."""
    mid = reflectivity[1:-1]
    peaks = np.where((mid > reflectivity[:-2]) & (mid > reflectivity[2:]))[0]
    dips = np.where((mid < reflectivity[:-2]) & (mid < reflectivity[2:]))[0]
    first_peak = peaks[0]
    next_dip = dips[dips > first_peak][0]
    return (mid[first_peak] - mid[next_dip]) / 2


D = damping(n_film, sigma)
phase_spread = 4 * np.pi * n_film * sigma / wavelength

# Height average by direct quadrature
heights = np.linspace(-6 * sigma, 6 * sigma, 601)
weights = np.exp(-heights**2 / (2 * sigma**2))
weights /= weights.sum()
D_quadrature = abs(np.sum(weights * np.exp(2j * k0 * n_film * heights)))
assert abs(D_quadrature - D) < 1e-6
assert round(100 * D_quadrature) == 67

# Lateral average over one generated, laterally correlated rough profile
rng = np.random.default_rng(7)
points = 2**20
x = np.arange(points)
x = np.minimum(x, points - x)
kernel = np.exp(-x**2 / (2 * 10.0**2))
kernel /= np.sqrt(np.sum(kernel**2))
noise = rng.standard_normal(points)
profile = sigma * np.fft.irfft(np.fft.rfft(noise) * np.fft.rfft(kernel), points)
D_profile = abs(np.mean(np.exp(2j * k0 * n_film * profile)))
assert abs(D_profile - D) < 0.015      # finite-sample scatter

# Fringes against mean depth, for specular and for all-light detection
depths = np.arange(85.0, 160.0, 0.05)
local_depths = depths[:, None] + heights[None, :]
local_single = single_reflection(local_depths, n_film, n_crystal)
smooth_R = abs(single_reflection(depths, n_film, n_crystal)) ** 2
specular_R = abs(local_single @ weights) ** 2
all_light_R = abs(local_single) ** 2 @ weights
swing_smooth = half_swing(smooth_R)
swing_rough = half_swing(specular_R)
ratio_specular = swing_rough / swing_smooth
ratio_all_light = half_swing(all_light_R) / swing_smooth
assert abs(ratio_specular - D) < 1e-4
assert abs(ratio_all_light - D) < 1e-4
r_top, r_buried = fresnel(n_film, n_crystal)
wave_amplitude = (1 - r_top**2) * r_buried
assert abs(swing_rough - 2 * abs(r_top) * wave_amplitude * D) < 1e-6
background_rise = np.mean(all_light_R - specular_R)
assert abs(background_rise - wave_amplitude**2 * (1 - D**2)) < 1e-8
period = wavelength / (2 * n_film)
period_error = (film_reflection(100.0 + period, n_film, n_crystal)
                - film_reflection(100.0, n_film, n_crystal))
assert abs(period_error) < 1e-10

# Repeated reflections, real indices
local_full = film_reflection(local_depths, n_film, n_crystal)
smooth_full = abs(film_reflection(depths, n_film, n_crystal)) ** 2
ratio_repeated = half_swing(abs(local_full @ weights) ** 2) / half_swing(smooth_full)
assert abs(ratio_repeated - D) < 0.01

# Absorbing film: averaged field against the damped reflection series
N_film = n_film + 1j * kappa_film
N_crystal = n_crystal + 1j * kappa_crystal
top_abs, buried_abs = fresnel(N_film, N_crystal)
test_depth = 110.0
series = top_abs
for m in (1, 2, 3):
    series += ((1 - top_abs**2) * (-top_abs) ** (m - 1) * buried_abs**m
               * np.exp(2j * m * k0 * N_film * test_depth)
               * np.exp(-2 * m**2 * (k0 * N_film * sigma) ** 2))
field = np.sum(weights * film_reflection(test_depth + heights, N_film, N_crystal))
assert abs(field - series) < 1e-5
average_abs = np.sum(weights * np.exp(2j * k0 * N_film * heights))
D_absorbing = np.exp(-2 * (k0 * sigma) ** 2 * (n_film**2 - kappa_film**2))
depth_shift = -2 * k0 * kappa_film * sigma**2
assert abs(abs(average_abs) - D_absorbing) < 1e-6
assert abs(np.angle(average_abs) / (2 * k0 * n_film) - depth_shift) < 1e-4
local_abs = film_reflection(local_depths, N_film, N_crystal)
smooth_abs = abs(film_reflection(depths, N_film, N_crystal)) ** 2
ratio_abs = half_swing(abs(local_abs @ weights) ** 2) / half_swing(smooth_abs)
assert abs(ratio_abs - D) < 0.03

# Very fine lateral structure, approximated by the laterally averaged permittivity
step = 0.05
slice_z = np.arange(-6 * sigma + step / 2, 6 * sigma, step)
cumulative = np.cumsum(np.exp(-slice_z**2 / (2 * sigma**2)))
crystal_part = cumulative / cumulative[-1]
slice_index = np.sqrt(n_film**2 + (n_crystal**2 - n_film**2) * crystal_part)
admittance = n_crystal
for index in slice_index[::-1]:
    admittance = slab_admittance(admittance, index, step)
graded_r = (n_film - admittance) / (n_film + admittance)
D_graded = abs(graded_r) / r_buried
D_graded_formula = np.exp(-2 * (k0 * sigma) ** 2 * n_film * n_crystal)
assert abs(D_graded - D_graded_formula) < 0.005   # second order in contrast
assert D_graded > D + 0.01

# Uniform height distribution with the same rms
half_width = np.sqrt(3) * sigma
uniform_h = (np.arange(20000) + 0.5) / 20000 * 2 * half_width - half_width
D_uniform = abs(np.mean(np.exp(2j * k0 * n_film * uniform_h)))
argument = np.sqrt(3) * phase_spread
assert abs(D_uniform - np.sin(argument) / argument) < 1e-6

# Roughness recovered from the numerically observed fringe ratio
sigma_back = wavelength * np.sqrt(-2 * np.log(ratio_specular)) / (4 * np.pi * n_film)
assert abs(sigma_back - sigma) < 0.01

print(f"wavelength: {wavelength:.0f} nm")
print(f"rms interface roughness: {sigma:.1f} nm")
print(f"amorphous index: {n_film:.2f}")
print(f"crystal index, rough: {n_crystal:.2f}")
print(f"amorphous extinction coefficient, rough: {kappa_film:.2f}")
print(f"crystal extinction coefficient, rough: {kappa_crystal:.2f}")
print(f"wavelength inside film: {wavelength / n_film:.1f} nm")
print(f"fringe period in depth: {period:.2f} nm")
print(f"rms round-trip phase s: {phase_spread:.4f} rad")
print(f"s squared: {phase_spread**2:.4f}")
print(f"exponent s squared / 2: {phase_spread**2 / 2:.4f}")
print(f"fringe factor D, formula: {D:.4f}")
print(f"fringe factor, height quadrature: {D_quadrature:.4f}")
print(f"fringe factor, generated profile: {D_profile:.4f}")
print(f"interface specular power factor D squared: {D**2:.4f}")
print(f"surface reflection coefficient: {r_top:.4f}")
print(f"interface reflection coefficient: {r_buried:.4f}")
print(f"returning wave amplitude A, smooth: {wave_amplitude:.4f}")
print(f"surface reflectivity alone: {r_top**2:.4f}")
print(f"reflectivity half-swing, smooth: {swing_smooth:.5f}")
print(f"reflectivity half-swing, rough: {swing_rough:.5f}")
print(f"swing ratio, specular detection: {ratio_specular:.4f}")
print(f"swing ratio, all light collected: {ratio_all_light:.4f}")
print(f"background rise, all light collected: {background_rise:.6f}")
print(f"roughness recovered from swing ratio: {sigma_back:.3f} nm")
print(f"repeated-reflection ratio |r01 r12|: {abs(r_top * r_buried):.4f}")
print(f"swing ratio with repeated reflections, specular detection: {ratio_repeated:.4f}")
print(f"field damping with absorption: {D_absorbing:.4f}")
print(f"apparent depth shift from absorption: {depth_shift:.3f} nm")
print(f"swing ratio, absorption and repeats, specular detection: {ratio_abs:.4f}")
print(f"graded-layer factor, slice calculation: {D_graded:.4f}")
print(f"graded-layer factor, formula: {D_graded_formula:.4f}")
print(f"factor for uniform heights, same rms: {D_uniform:.4f}")
print(f"factor for index {n_film - 0.2:.1f}: {damping(n_film - 0.2, sigma):.4f}")
print(f"factor for index {n_film + 0.2:.1f}: {damping(n_film + 0.2, sigma):.4f}")
print(f"factor for roughness {sigma - 1:.0f} nm: {damping(n_film, sigma - 1):.4f}")
print(f"factor for roughness {sigma + 1:.0f} nm: {damping(n_film, sigma + 1):.4f}")
print("all good")
```

Running it gives:

```
wavelength: 633 nm
rms interface roughness: 10.0 nm
amorphous index: 4.50
crystal index, rough: 4.00
amorphous extinction coefficient, rough: 0.40
crystal extinction coefficient, rough: 0.05
wavelength inside film: 140.7 nm
fringe period in depth: 70.33 nm
rms round-trip phase s: 0.8933 rad
s squared: 0.7981
exponent s squared / 2: 0.3990
fringe factor D, formula: 0.6710
fringe factor, height quadrature: 0.6710
fringe factor, generated profile: 0.6695
interface specular power factor D squared: 0.4502
surface reflection coefficient: -0.6364
interface reflection coefficient: 0.0588
returning wave amplitude A, smooth: 0.0350
surface reflectivity alone: 0.4050
reflectivity half-swing, smooth: 0.04455
reflectivity half-swing, rough: 0.02989
swing ratio, specular detection: 0.6710
swing ratio, all light collected: 0.6710
background rise, all light collected: 0.000674
roughness recovered from swing ratio: 10.000 nm
repeated-reflection ratio |r01 r12|: 0.0374
swing ratio with repeated reflections, specular detection: 0.6712
field damping with absorption: 0.6731
apparent depth shift from absorption: -0.794 nm
swing ratio, absorption and repeats, specular detection: 0.6705
graded-layer factor, slice calculation: 0.7015
graded-layer factor, formula: 0.7014
factor for uniform heights, same rms: 0.6461
factor for index 4.3: 0.6946
factor for index 4.7: 0.6471
factor for roughness 9 nm: 0.7238
factor for roughness 11 nm: 0.6170
all good
```
